**Isotropic undercut beneath an inert mask: numerical tests**

If each cycle removes all film within a distance a of the exposed surface, then after n cycles the floor depth and the undercut both equal d = na, and the wall is a quarter circle of radius d about the mask edge. The program iterates this removal rule on a grid of columns and asserts the depth, undercut, wall radius and void area. It also asserts the foot recess √(d² − h²) and the foot angle on a stop layer at depth h, the effect of a first cycle that cuts only downwards, the unchanged profile for a mask edge that recedes at q = 0.5 times the film's etch speed, and the void depth at one point of the facet for q = 2. A separate solver for the arrival time of the front asserts the isotropic result and two failures: a side rate of 0.7 times the downward rate, and a rate that falls under the mask. Symbolic algebra confirms that the arc obeys the front equation. For 100 cycles of 0.06 nm the output shows a depth and an undercut of 6.000 nm, with simulated wall radii from 5.975 to 6.000 nm; the small shortfall comes from restricting steps to grid columns. For 200 cycles on a 10 nm film it shows a top recess of 12.00 nm and a foot recess of 6.63 nm. The HF supply time of 29 μs is a lower bound and does not show that the surface reactions saturate.

## Check in Python

```python
# RESULT UNDER TEST
# A film fills depth y >= 0; an inert mask covers x < 0. If each cycle removes
# all film within a distance a of the exposed surface, then after n cycles
# (d = n*a) the open floor lies at depth d, the undercut along the mask is d,
# and the wall is the quarter circle x^2 + y^2 = d^2 about the mask edge.
# SYMBOLS
# epc = a, etch per cycle (nm); film = film thickness above a stop layer (nm)
# depth[x] = depth of the void in the column at x (-inf: no void there yet)
# recession q = speed of the mask edge divided by the etch speed of the film
# Lengths are in nm, except in the arrival-time solver, which is dimensionless.
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid

# ---------- inputs of the example (rough typical values) ----------
epc = 0.06
film = 10.0
n_part, n_over = 100, 200
line_width = 30.0
temperature = 573.0          # K
pressure_torr = 0.1          # HF partial pressure
pulse = 1.0                  # s
density = 9.0                # g/cm3, amorphous HfO2
molar_mass = 178.49 + 2 * 15.999   # g/mol
hf_mass = 1.008 + 18.998           # g/mol
hf_per_unit = 4              # HfO2 + 4 HF -> HfF4 + 2 H2O

# ---------- cycle-by-cycle etching from the local removal rule ----------
m = 60                       # grid columns per etch step
dx = epc / m
edge = 13000                 # index of the mask edge
x = (np.arange(14001) - edge) * dx


def etch(start, cycles, stop=np.inf, recession=0.0):
    depth = start.copy()
    for c in range(1, cycles + 1):
        new = depth + epc
        for k in range(1, m + 1):
            lift = epc * math.sqrt(1 - (k / m) ** 2)
            np.maximum(new[k:], depth[:-k] + lift, out=new[k:])
            np.maximum(new[:-k], depth[k:] + lift, out=new[:-k])
        depth = np.minimum(new, stop)
        if recession > 0:
            i = edge - int(round(recession * m * c))
            depth[i:] = np.maximum(depth[i:], 0.0)
    return depth


def undercut(depth):
    return -x[np.isfinite(depth)].min()


flat = np.where(np.arange(x.size) >= edge, 0.0, -np.inf)
d1, d2 = n_part * epc, n_over * epc

part = etch(flat, n_part)
under = np.isfinite(part) & (x <= 0)
radius = np.hypot(x[under], part[under])
# Steps are limited to grid columns, so the reachable set is a polygon inside
# the circle; its largest relative shortfall is close to 1/(4m).
grid_loss = 1.05 * d1 / (4 * m)
assert abs(part[-1] - d1) < 1e-8
assert abs(undercut(part) - d1) < 1e-8
assert radius.max() < d1 + 1e-8 and radius.min() > d1 - grid_loss
area_sim = trapezoid(part[under], x[under])
area_formula = math.pi * d1 ** 2 / 4
assert abs(area_sim / area_formula - 1) < 3e-3

# First cycle cuts straight down only; all later cycles are isotropic.
late = etch(np.where(np.isfinite(flat), epc, -np.inf), n_part - 1)
sel = np.isfinite(late) & (x <= 0)
r_late = np.hypot(x[sel], late[sel])
assert abs(late[-1] - d1) < 1e-8
assert abs(undercut(late) - (d1 - epc)) < 1e-8
assert r_late.min() > d1 - epc - grid_loss and r_late.max() < d1 + 1e-8

# Overetch onto an inert stop layer.
over = etch(flat, n_over, stop=film)
foot_sim = -x[over >= film - 1e-9].min()
foot = math.sqrt(d2 ** 2 - film ** 2)
assert abs(undercut(over) - d2) < 1e-8
assert abs(foot_sim - foot) < 0.005
win = (x < -foot_sim - dx / 2) & (x > -foot_sim - 1.0)
fit = np.polyfit(x[win] + foot_sim, over[win], 2)
angle_sim = math.degrees(math.atan(fit[1]))
angle = math.degrees(math.acos(film / d2))
assert abs(angle_sim - angle) < 0.7

# Receding mask edge: slower than the film (harmless), faster (facet).
slow_mask = etch(flat, n_part, recession=0.5)
assert np.array_equal(slow_mask, part)
q_fast = 2.0
fast_mask = etch(flat, n_part, recession=q_fast)
facet = math.asin(1 / q_fast)
facet_sim = float(fast_mask[edge - n_part * m])
facet_formula = (q_fast - 1) * d1 * math.tan(facet)
assert abs(facet_sim - facet_formula) < 0.005

# ---------- front equation, checked symbolically ----------
X, t, v = sp.symbols("X t v", positive=True)
s = sp.sqrt(v ** 2 * t ** 2 - X ** 2)
assert sp.simplify(sp.diff(s, t) ** 2 - v ** 2 * (1 + sp.diff(s, X) ** 2)) == 0


# ---------- arrival time T from (vx Tx)^2 + (vy Ty)^2 = slowness^2 ----------
def arrival(h, vx=1.0, slowness=lambda p: 1.0):
    left, right, deep = round(1.2 / h), round(0.4 / h), round(1.2 / h)
    nx, ny = left + right + 1, deep + 1
    inf = float("inf")
    T = [[inf] * (ny + 2) for _ in range(nx + 2)]
    for i in range(left + 1, nx + 1):
        T[i][1] = 0.0
    slow = [slowness((i - 1 - left) * h) for i in range(nx + 2)]
    for _ in range(2):
        for si in (1, -1):
            for sj in (1, -1):
                for i in range(1, nx + 1)[::si]:
                    hx, hy = h * slow[i] / vx, h * slow[i]
                    wx, wy = 1 / hx ** 2, 1 / hy ** 2
                    for j in range(1, ny + 1)[::sj]:
                        a = min(T[i - 1][j], T[i + 1][j])
                        b = min(T[i][j - 1], T[i][j + 1])
                        new = min(a + hx, b + hy)
                        if new > max(a, b):
                            root = wx + wy - wx * wy * (a - b) ** 2
                            new = (wx * a + wy * b + math.sqrt(root)) / (wx + wy)
                        if new < T[i][j]:
                            T[i][j] = new
    T = np.array(T)[1:-1, 1:-1]
    px = (np.arange(nx) - left) * h
    py = np.arange(ny) * h
    reach = float(np.interp(1.0, T[left::-1, 0], -px[left::-1]))
    floor = float(np.interp(1.0, T[-1], py))
    return T, px[:, None], py[None, :], reach, floor


def max_error(h, vx=1.0):
    T, px, py, reach, floor = arrival(h, vx)
    exact = np.hypot(np.minimum(px, 0.0) / vx, py)
    return float(np.abs(T - exact).max()), reach, floor


err_coarse, _, _ = max_error(0.02)
err_fine, reach_iso, floor_iso = max_error(0.01)
# First-order upwind solver: the error near a point source falls as h*log(1/h).
assert err_fine < 0.04 and err_fine < 0.7 * err_coarse
assert abs(reach_iso - 1) < 0.02 and abs(floor_iso - 1) < 0.02

side_rate = 0.7
err_aniso, reach_aniso, floor_aniso = max_error(0.01, side_rate)
assert err_aniso < 0.05
assert abs(floor_aniso - 1) < 0.02 and abs(reach_aniso - side_rate) < 0.02

# Rate 1/(1+|x|) under the mask: contact time |x| + x^2/2.
_, _, _, reach_starved, floor_starved = arrival(
    0.01, slowness=lambda p: 1.0 + max(-p, 0.0))
assert abs(floor_starved - 1) < 0.02
assert abs(reach_starved - (math.sqrt(3) - 1)) < 0.02

# ---------- size of neglected effects ----------
units_per_m3 = density * 1e6 / molar_mass * const.N_A
grain = units_per_m3 ** (-1 / 3) * 1e9
pressure = pressure_torr * const.torr
mass = hf_mass * 1e-3 / const.N_A
flux = pressure / math.sqrt(2 * math.pi * mass * const.k * temperature)
removed = math.pi / 4 * (d1 ** 2 - (d1 - epc) ** 2) * 1e-18   # m2 per edge
needed = hf_per_unit * units_per_m3 * removed                 # HF per m edge
supply_time = needed / (flux * d1 * 1e-9)
assert supply_time < 0.01 * pulse

# ---------- printed numbers ----------
print("INPUTS (rough typical values, amorphous HfO2, HF/TiCl4)")
print(f"etch per cycle                      {epc:.2f} nm")
print(f"film thickness                      {film:.1f} nm")
print(f"mask line width                     {line_width:.1f} nm")
print(f"temperature                         {temperature:.0f} K")
print(f"HF pressure                         {pressure_torr:.2f} Torr")
print(f"HF exposure per cycle               {pulse:.1f} s")
print(f"film density                        {density:.1f} g/cm3")
print(f"PARTIAL ETCH, {n_part} cycles")
print(f"floor depth, simulated              {part[-1]:.3f} nm")
print(f"undercut, simulated                 {undercut(part):.3f} nm")
print(f"wall radius, simulated min          {radius.min():.3f} nm")
print(f"wall radius, simulated max          {radius.max():.3f} nm")
print(f"void area under mask, simulated     {area_sim:.2f} nm2")
print(f"void area under mask, formula       {area_formula:.2f} nm2")
print(f"undercut if cycle 1 only cuts down  {undercut(late):.3f} nm")
print(f"OVERETCH, {n_over} cycles")
print(f"etch distance d                     {d2:.2f} nm")
print(f"top recess, simulated               {undercut(over):.3f} nm")
print(f"foot recess, simulated              {foot_sim:.3f} nm")
print(f"foot recess, formula                {foot:.3f} nm")
print(f"foot angle to horizontal, simulated {angle_sim:.1f} deg")
print(f"foot angle to horizontal, formula   {angle:.1f} deg")
print(f"film left under line, top           {line_width - 2 * d2:.2f} nm")
print(f"film left under line, foot          {line_width - 2 * foot:.2f} nm")
print(f"MOVING MASK EDGE, {n_part} cycles")
print(f"q=0.5: undercut from original edge  {undercut(slow_mask):.3f} nm")
print(f"q=0.5: overhang from moved edge     {undercut(slow_mask) - 0.5 * d1:.3f} nm")
print(f"q=2: facet angle to horizontal      {math.degrees(facet):.1f} deg")
print(f"q=2: depth at x=-d, simulated       {facet_sim:.3f} nm")
print(f"q=2: depth at x=-d, formula         {facet_formula:.3f} nm")
print("ARRIVAL-TIME SOLVER (flat-surface etch depth = 1)")
print(f"largest time error, grid 0.02       {err_coarse:.4f} (no unit)")
print(f"largest time error, grid 0.01       {err_fine:.4f} (no unit)")
print(f"undercut/depth, isotropic           {reach_iso / floor_iso:.3f} (no unit)")
print(f"undercut/depth, side rate 0.7       {reach_aniso / floor_aniso:.3f} (no unit)")
print(f"undercut/depth, rate 1/(1+|x|)      {reach_starved / floor_starved:.3f} (no unit)")
print(f"NEGLECTED EFFECTS, {n_part} cycles")
print(f"one-cycle corner uncertainty / d    {100 * epc / d1:.1f} %")
print(f"size of one HfO2 unit               {grain:.2f} nm")
print(f"size of one HfO2 unit / d           {100 * grain / d1:.1f} %")
print(f"HF arrival flux                     {flux:.2e} 1/(m2 s)")
print(f"least HF supply time for cavity     {supply_time * 1e6:.0f} us")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical values, amorphous HfO2, HF/TiCl4)
etch per cycle                      0.06 nm
film thickness                      10.0 nm
mask line width                     30.0 nm
temperature                         573 K
HF pressure                         0.10 Torr
HF exposure per cycle               1.0 s
film density                        9.0 g/cm3
PARTIAL ETCH, 100 cycles
floor depth, simulated              6.000 nm
undercut, simulated                 6.000 nm
wall radius, simulated min          5.975 nm
wall radius, simulated max          6.000 nm
void area under mask, simulated     28.25 nm2
void area under mask, formula       28.27 nm2
undercut if cycle 1 only cuts down  5.940 nm
OVERETCH, 200 cycles
etch distance d                     12.00 nm
top recess, simulated               12.000 nm
foot recess, simulated              6.632 nm
foot recess, formula                6.633 nm
foot angle to horizontal, simulated 33.4 deg
foot angle to horizontal, formula   33.6 deg
film left under line, top           6.00 nm
film left under line, foot          16.73 nm
MOVING MASK EDGE, 100 cycles
q=0.5: undercut from original edge  6.000 nm
q=0.5: overhang from moved edge     3.000 nm
q=2: facet angle to horizontal      30.0 deg
q=2: depth at x=-d, simulated       3.464 nm
q=2: depth at x=-d, formula         3.464 nm
ARRIVAL-TIME SOLVER (flat-surface etch depth = 1)
largest time error, grid 0.02       0.0275 (no unit)
largest time error, grid 0.01       0.0161 (no unit)
undercut/depth, isotropic           1.000 (no unit)
undercut/depth, side rate 0.7       0.700 (no unit)
undercut/depth, rate 1/(1+|x|)      0.730 (no unit)
NEGLECTED EFFECTS, 100 cycles
one-cycle corner uncertainty / d    1.0 %
size of one HfO2 unit               0.34 nm
size of one HfO2 unit / d           5.6 %
HF arrival flux                     3.28e+23 1/(m2 s)
least HF supply time for cavity     29 us
every check passed
```
